# Complex wavevectors and the minimum of superlattice conductivity versus period: verification in Python

```python
"""Cross-plane heat conduction of a superlattice with complex wavevector.

Model: simple cubic lattice, one scalar displacement per atom, springs K,
n layers of mass m1 then n layers of mass m2 (period L = 2n).
Units: lattice constant a = 1, K = 1, m1 = 1, k_B = 1.
gamma = imaginary part of the Bloch wavevector = 1/(coherence length),
mean free path of the energy = 1/(2 gamma),
eps = 4 - 2 cos kx - 2 cos ky (in-plane spring term),
F = half trace of the transfer matrix of one period.
Result under test: the sum over bands of the integral of |Re d omega/dz|
over half the zone equals the length of the set of real frequencies with
|F| <= cosh(gamma L); the conductivity divided by
the mean free path then has a minimum versus period for gamma > 0 and
falls to a plateau for gamma = 0.
"""
import numpy as np
from scipy import constants as sc

M1, M2 = 1.0, 2.0
OMEGA_MAX = 3.6          # above every vibration frequency of the model


def omega_grid(points):
    return (np.arange(points) + 0.5) * OMEGA_MAX / points


def layer_cosines(omega, eps):
    c1 = 1 + eps / 2 - M1 * omega**2 / 2
    c2 = 1 + eps / 2 - M2 * omega**2 / 2
    return c1, c2


def half_traces(omega, eps, n_max):
    """Yield (n, F) for n = 1..n_max from Chebyshev recursions."""
    c1, c2 = layer_cosines(omega, eps)
    t1_old, t1 = np.ones_like(c1), c1
    t2_old, t2 = np.ones_like(c2), c2
    u1_old, u1 = np.zeros_like(c1), np.ones_like(c1)
    u2_old, u2 = np.zeros_like(c2), np.ones_like(c2)
    mix = 1 - c1 * c2
    for n in range(1, n_max + 1):
        yield n, t1 * t2 - mix * u1 * u2
        t1_old, t1 = t1, 2 * c1 * t1 - t1_old
        t2_old, t2 = t2, 2 * c2 * t2 - t2_old
        u1_old, u1 = u1, 2 * c1 * u1 - u1_old
        u2_old, u2 = u2, 2 * c2 * u2 - u2_old


def half_trace(n, omega, eps):
    for _, value in half_traces(omega, eps, n):
        pass
    return value


def conducting_length(n, eps, gamma, points):
    omega = omega_grid(points)
    inside = np.abs(half_trace(n, omega, eps)) <= np.cosh(2 * n * gamma)
    return inside.mean() * OMEGA_MAX


def dynamical_matrix(n, eps, z):
    """Matrices D(z) and dD/dz for an array of complex wavevectors z."""
    size = 2 * n
    mass = np.repeat([M1, M2], n)
    forward = np.zeros((size, size))
    for j in range(size):
        nxt = (j + 1) % size
        forward[j, nxt] -= 1 / np.sqrt(mass[j] * mass[nxt])
    up = np.exp(1j * z)[:, None, None] * forward
    down = np.exp(-1j * z)[:, None, None] * forward.T
    return np.diag((2 + eps) / mass) + up + down, 1j * (up - down)


def length_by_diagonalization(n, eps, gamma, nk):
    """Integral of |Re d omega/dz| from eigenvectors, and a sign check."""
    dk = np.pi / (2 * n * nk)
    z = (np.arange(nk) + 0.5) * dk + 1j * gamma
    matrix, slope = dynamical_matrix(n, eps, z)
    lam, right = np.linalg.eig(matrix)
    left = np.linalg.inv(right)
    dlam = np.einsum('kij,kji->ki', left, slope @ right)
    velocity = (dlam / (2 * np.sqrt(lam))).real
    return np.abs(velocity).sum() * dk, (lam.imag * velocity).min()


def inplane_grid(m):
    x = (np.arange(m) + 0.5) * np.pi / m
    i, j = np.triu_indices(m)
    weight = np.where(i == j, 1.0, 2.0) / m**2
    return 4 - 2 * np.cos(x[i]) - 2 * np.cos(x[j]), weight


print("mass ratio m2/m1 =", M2 / M1)

# 1. Length formula against diagonalization with complex wavevector.
print("n=3: eps, gamma (1/a), length by eigenvectors, by F (sqrt(K/m1))")
for eps, gamma in [(0.0, 0.05), (0.7, 0.10), (3.0, 0.20)]:
    direct, sign = length_by_diagonalization(3, eps, gamma, 2000)
    formula = conducting_length(3, eps, gamma, 400000)
    print(f"  {eps:.1f} {gamma:.2f} {direct:.5f} {formula:.5f}")
    # midpoint sums near square-root points limit the accuracy
    assert abs(direct - formula) < 1e-3
    # Re omega runs one way along each band
    assert sign > -1e-12

# 2. Closing of the lowest gap at an exceptional point (n = 3, eps = 0).
edge = np.pi / 6
real_matrix, _ = dynamical_matrix(3, 0.0, np.array([edge + 0j]))
band_edges = np.linalg.eigvalsh(real_matrix[0])[:2]
gap_omega = np.sqrt(np.linspace(band_edges[0], band_edges[1], 20001))
height = np.arccosh(np.abs(half_trace(3, gap_omega, 0.0)).max())
pairs = []
for factor in (0.99, 1.01):
    z = np.array([edge + 1j * factor * height / 6])
    lam = np.linalg.eigvals(dynamical_matrix(3, 0.0, z)[0][0])
    pairs.append(np.sqrt(np.sort_complex(lam)[:2]))
below, above = pairs
assert np.abs(below.imag).max() < 1e-6
assert below[1].real - below[0].real > 1e-3
assert abs(above[1].real - above[0].real) < 1e-6
assert abs(above[1].imag - above[0].imag) > 1e-3
print(f"n=3 lowest gap edges: {gap_omega[0]:.4f} {gap_omega[-1]:.4f}"
      " sqrt(K/m1)")
print(f"  largest attenuation per period {height:.4f},"
      f" closes at gamma = {height / 6:.4f} 1/a")
print(f"  split at 0.99 of it: real {below[1].real - below[0].real:.4f};"
      f" at 1.01: imaginary {abs(above[1].imag - above[0].imag):.4f}")

# 3. Largest |F| at one frequency over many periods is cosh|ln r|.
lam_test = 0.9
c1, c2 = layer_cosines(np.sqrt(lam_test), 0.0)
r = np.tan(np.arccos(c1) / 2) / np.tan(np.arccos(c2) / 2)
step1 = np.array([[2 * c1, -1], [1, 0]])
step2 = np.array([[2 * c2, -1], [1, 0]])
power1, power2, largest = np.eye(2), np.eye(2), 0.0
for _ in range(2000):
    power1, power2 = power1 @ step1, power2 @ step2
    largest = max(largest, abs(np.trace(power1 @ power2)) / 2)
bound = np.cosh(np.log(r))
assert 0.99 * bound < largest < bound * (1 + 1e-9)
print(f"omega^2 = {lam_test} K/m1: |ln r| = {abs(np.log(r)):.4f},"
      f" cosh = {bound:.5f}, largest |F| = {largest:.5f}")
print(f"long-wave |ln r| at normal incidence = {0.5 * np.log(M2 / M1):.4f}")

# 4. Conductivity divided by mean free path, versus period.
coherence = [np.inf, 80.0, 40.0, 20.0]
gammas = [1 / c for c in coherence]
N_MAX, MAIN = 80, 2
eps_grid, weight = inplane_grid(20)
omega = omega_grid(2500)[None, :]
eps_col = eps_grid[:, None]
c1, c2 = layer_cosines(omega, eps_col)
both_propagate = (np.abs(c1) < 1) & (np.abs(c2) < 1)
scale = OMEGA_MAX / omega.size / np.pi
kappa = np.zeros((len(gammas), N_MAX))
propagating = np.zeros(N_MAX)
for n, trace in half_traces(omega, eps_col, N_MAX):
    size = np.abs(trace)
    for g, gamma in enumerate(gammas):
        inside = size <= np.cosh(2 * n * gamma)
        count = np.count_nonzero(inside, axis=1)
        kappa[g, n - 1] = weight @ count * scale
        if g == MAIN:
            count = np.count_nonzero(inside & both_propagate, axis=1)
            propagating[n - 1] = weight @ count * scale
tunnelling = kappa[MAIN] - propagating

print("kappa/mfp in k_B sqrt(K/m1)/a^2; coherence length inf, 80, 40, 20 a")
for n in (1, 2, 3, 4, 5, 6, 8, 10, 12, 16, 24, 40, 60, 80):
    row = " ".join(f"{value:.4f}" for value in kappa[:, n - 1])
    print(f"  n={n:2d} L={2 * n:3d} a: {row}")

lowest = kappa.argmin(axis=1)
assert kappa[0, -1] < 1.03 * kappa[0].min()      # no recovery
for g in (1, 2, 3):
    minimum = kappa[g, lowest[g]]
    assert kappa[g, 0] > 1.05 * minimum
    assert kappa[g, -1] > 1.03 * minimum
    print(f"coherence length {coherence[g]:.0f} a: minimum {minimum:.4f}"
          f" at L = {2 * (lowest[g] + 1)} a,"
          f" rise to L=160 a: {100 * (kappa[g, -1] / minimum - 1):.1f} %")
assert lowest[3] < lowest[1]
assert kappa[1].min() < kappa[2].min() < kappa[3].min()

# 5. Which frequencies cause the fall and the rise.
best = lowest[MAIN]
assert tunnelling[0] > tunnelling[best] > tunnelling[-1]
assert propagating[-1] > propagating[best]
print("coherence length 40 a: L (a), propagating part, tunnelling part")
for i in (0, best, N_MAX - 1):
    print(f"  {2 * (i + 1):3d} {propagating[i]:.4f} {tunnelling[i]:.4f}")

# 6. Averaged conductivity from eigenvectors on a smaller in-plane grid.
small_eps, small_weight = inplane_grid(5)
print("coherence length 20 a, 5x5 grid: L (a), by eigenvectors, by F")
for n in (1, int(lowest[3]) + 1, 24):
    nk = 400 // n + 16
    direct = sum(w * length_by_diagonalization(n, e, gammas[3], nk)[0]
                 for e, w in zip(small_eps, small_weight)) / np.pi
    formula = sum(w * conducting_length(n, e, gammas[3], 20000)
                  for e, w in zip(small_eps, small_weight)) / np.pi
    print(f"  {2 * n:3d} {direct:.4f} {formula:.4f}")
    # finite sums over k and omega
    assert abs(direct / formula - 1) < 0.01

# 7. Convergence with the in-plane grid at the main minimum.
fine_eps, fine_weight = inplane_grid(30)
fine = sum(w * conducting_length(int(best) + 1, e, gammas[MAIN], 5000)
           for e, w in zip(fine_eps, fine_weight)) / np.pi
change = abs(fine / kappa[MAIN, best] - 1)
assert change < 0.01
print(f"change of main minimum with finer grid: {100 * change:.2f} %")

# 8. Thick-period limit of the prescription, and bulk layers in series.
decay = (np.arccosh(np.maximum(np.abs(c1), 1))
         + np.arccosh(np.maximum(np.abs(c2), 1))) / 2
limits = [weight @ np.count_nonzero(decay < g, axis=1) * scale
          for g in gammas[1:]]
# the period is finite, so a small difference remains near the layer band edges
assert abs(kappa[3, -1] / limits[2] - 1) < 0.05
bulk1 = weight @ (np.sqrt(eps_grid + 4) - np.sqrt(eps_grid)) / np.pi
bulk2 = bulk1 * np.sqrt(M1 / M2)
series = 2 / (1 / bulk1 + 1 / bulk2)
assert max(limits) < series
print("thick-period limit, coherence length 80, 40, 20 a: "
      + " ".join(f"{value:.4f}" for value in limits))
print(f"bulk m1 {bulk1:.4f}, bulk m2 {bulk2:.4f}, in series {series:.4f}")

# 9. Conversion with round model parameters, for the classical heat capacity
# (high temperature) and one scalar displacement per atom.
hartree = sc.physical_constants['Hartree energy'][0]
bohr = sc.physical_constants['Bohr radius'][0]
spring_au, mass_u, lattice_bohr = 0.02, 30.0, 5.0
spring = spring_au * hartree / bohr**2
frequency = np.sqrt(spring / (mass_u * sc.atomic_mass))
unit = sc.k * frequency / (lattice_bohr * bohr)
mean_free_path = coherence[MAIN] / 2
print(f"K = {spring_au} hartree/bohr^2, m1 = {mass_u:.0f} u,"
      f" a = {lattice_bohr:.0f} bohr")
print(f"sqrt(K/m1) = {frequency:.4e} rad/s,"
      f" k_B sqrt(K/m1)/a = {unit:.4f} W/(m K)")
print(f"mean free path {mean_free_path:.0f} a ="
      f" {mean_free_path * lattice_bohr * bohr * 1e9:.3f} nm")
for i in (0, best, N_MAX - 1):
    period_nm = 2 * (i + 1) * lattice_bohr * bohr * 1e9
    value = kappa[MAIN, i] * mean_free_path * unit
    print(f"  L = {period_nm:.3f} nm: kappa = {value:.4f} W/(m K)")

print("all tests passed")
```

Printed output:

```
mass ratio m2/m1 = 2.0
n=3: eps, gamma (1/a), length by eigenvectors, by F (sqrt(K/m1))
  0.0 0.05 1.26469 1.26468
  0.7 0.10 0.62422 0.62421
  3.0 0.20 0.12833 0.12833
n=3 lowest gap edges: 0.3813 0.4757 sqrt(K/m1)
  largest attenuation per period 0.3574, closes at gamma = 0.0596 1/a
  split at 0.99 of it: real 0.0133; at 1.01: imaginary 0.0134
omega^2 = 0.9 K/m1: |ln r| = 0.5180, cosh = 1.13721, largest |F| = 1.13662
long-wave |ln r| at normal incidence = 0.3466
kappa/mfp in k_B sqrt(K/m1)/a^2; coherence length inf, 80, 40, 20 a
  n= 1 L=  2 a: 0.1090 0.1090 0.1091 0.1095
  n= 2 L=  4 a: 0.0509 0.0509 0.0511 0.0520
  n= 3 L=  6 a: 0.0357 0.0359 0.0365 0.0384
  n= 4 L=  8 a: 0.0294 0.0297 0.0305 0.0331
  n= 5 L= 10 a: 0.0273 0.0278 0.0290 0.0324
  n= 6 L= 12 a: 0.0260 0.0266 0.0281 0.0326
  n= 8 L= 16 a: 0.0250 0.0261 0.0283 0.0346
  n=10 L= 20 a: 0.0246 0.0261 0.0295 0.0371
  n=12 L= 24 a: 0.0245 0.0265 0.0309 0.0393
  n=16 L= 32 a: 0.0244 0.0276 0.0336 0.0428
  n=24 L= 48 a: 0.0243 0.0305 0.0389 0.0467
  n=40 L= 80 a: 0.0242 0.0362 0.0449 0.0485
  n=60 L=120 a: 0.0242 0.0418 0.0476 0.0487
  n=80 L=160 a: 0.0243 0.0448 0.0483 0.0489
coherence length 80 a: minimum 0.0261 at L = 16 a, rise to L=160 a: 72.1 %
coherence length 40 a: minimum 0.0281 at L = 12 a, rise to L=160 a: 71.9 %
coherence length 20 a: minimum 0.0324 at L = 10 a, rise to L=160 a: 50.6 %
coherence length 40 a: L (a), propagating part, tunnelling part
    2 0.0152 0.0939
   12 0.0257 0.0023
  160 0.0482 0.0001
coherence length 20 a, 5x5 grid: L (a), by eigenvectors, by F
    2 0.1094 0.1094
   10 0.0332 0.0332
   48 0.0461 0.0461
change of main minimum with finer grid: 0.01 %
thick-period limit, coherence length 80, 40, 20 a: 0.0484 0.0486 0.0492
bulk m1 0.2830, bulk m2 0.2001, in series 0.2344
K = 0.02 hartree/bohr^2, m1 = 30 u, a = 5 bohr
sqrt(K/m1) = 2.5001e+13 rad/s, k_B sqrt(K/m1)/a = 1.3046 W/(m K)
mean free path 20 a = 5.292 nm
  L = 0.529 nm: kappa = 2.8461 W/(m K)
  L = 3.175 nm: kappa = 0.7326 W/(m K)
  L = 42.334 nm: kappa = 1.2591 W/(m K)
all tests passed
```
